# Displacement Cross-Section from Kinchin–Pease Counts and Unscreened Rutherford Recoils: verification in Python

```python
# Result under test: for an unscreened Coulomb collision and Kinchin-Pease counts,
#   sigma_d = C/(2 Ed) * (1 + ln(Tmax/(2 Ed))),   Tmax >= 2 Ed,
# C = pi k^2 M1/(M2 E), k = Z1 Z2 e^2/(4 pi eps0), Ed = displacement threshold,
# Tmax = 4 M1 M2 E/(M1+M2)^2 = largest recoil energy, E = ion energy.
# Working units: eV, nm, atomic mass units. Cross-sections are printed in cm2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import minimize_scalar

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9  # nm
U_C2 = sc.atomic_mass * sc.c**2 / sc.e                # eV
ME_C2 = sc.m_e * sc.c**2 / sc.e                       # eV
HBAR_C = sc.hbar * sc.c / sc.e * 1e9                  # eV nm
CM2 = 1e-14                                         # cm2 per nm2

Z1, M1, E = 1, 1.0, 1.0e6
Z2, M2, Ed = 14, 28.0, 15.0
density = 5e22      # atoms per cm3
fluence = 1e15      # ions per cm2


def collision(z1, m1, energy):
    """Return k, head-on distance d, Tmax and Rutherford constant C."""
    k = z1 * Z2 * E2
    d = k * (m1 + M2) / (M2 * energy)
    tmax = 4 * m1 * M2 * energy / (m1 + M2)**2
    return k, d, tmax, np.pi * k**2 * m1 / (M2 * energy)


def formula(c, tmax, ed):
    return c / (2 * ed) * (1 + np.log(tmax / (2 * ed)))


def kp_count(t):
    return 0.0 if t < Ed else (1.0 if t < 2 * Ed else t / (2 * Ed))


def integrate_count(count, c, tmax, breaks=()):
    """Integral of count(T) C/T^2 dT from Ed to Tmax, in the variable ln T."""
    edges = sorted({Ed, tmax, *[b for b in (2 * Ed, *breaks) if Ed < b < tmax]})
    return sum(quad(lambda s: count(np.exp(s)) * c * np.exp(-s),
                    np.log(lo), np.log(hi), epsabs=0, epsrel=1e-10, limit=300)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


# Universal screening function and its length
ZBL_C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
ZBL_B = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def screening_length(z1):
    return 0.8854 * BOHR / (z1**0.23 + Z2**0.23)


def screen(r, a):
    if a is None:                     # bare Coulomb force
        return np.ones_like(r)
    return sum(c * np.exp(-b * r / a) for c, b in zip(ZBL_C, ZBL_B))


def orbit_cross_section(z1, m1, energy, a, n_p=1600, n_angle=200):
    """Displacement cross-section from classical orbits, no Rutherford law used."""
    k, d, tmax, c = collision(z1, m1, energy)
    p_far = 1.3 * np.sqrt(c / (np.pi * Ed))           # only sets the mesh range
    p = np.geomspace(1e-3 * d, p_far, n_p)
    r0 = p + d
    for _ in range(60):                               # closest approach
        ds = d * screen(r0, a)
        r0 = 0.5 * (ds + np.sqrt(ds**2 + 4 * p**2))
    x, w = np.polynomial.legendre.leggauss(n_angle)
    angle, w = (x + 1) * np.pi / 4, w * np.pi / 4
    u, cos2 = np.sin(angle)[None, :], np.cos(angle)[None, :]**2
    rr, pp = r0[:, None], p[:, None]
    y = d * rr * (screen(rr, a) - u * screen(rr / u, a)) / (pp**2 * cos2)
    theta = 2 * (-np.expm1(-0.5 * np.log1p(y))) @ w
    recoil = tmax * np.sin(theta / 2)**2
    assert np.all(np.diff(recoil) < 0) and recoil[-1] < Ed
    log_t, area = np.log(recoil[::-1]), (np.pi * p**2)[::-1]
    s = np.linspace(np.log(2 * Ed), np.log(tmax), 6000)
    tail = trapezoid(np.interp(s, log_t, area) * np.exp(s), s)
    return np.interp(np.log(Ed), log_t, area) + tail / (2 * Ed)


rng = np.random.default_rng(7)


def cascade(primary):
    """Displacements per primary when energy is shared uniformly at each hit."""
    n = len(primary)
    total, energy, owner = np.zeros(n), primary.copy(), np.arange(n)
    while energy.size:
        single = (energy >= Ed) & (energy < 2 * Ed)
        total += np.bincount(owner[single], minlength=n)
        big = energy >= 2 * Ed
        e, o, share = energy[big], owner[big], rng.random(big.sum())
        energy = np.concatenate([e * share, e * (1 - share)])
        owner = np.concatenate([o, o])
    return total


k, d, Tmax, C = collision(Z1, M1, E)
sigma = formula(C, Tmax, Ed)

# Test: defining integral against the closed form at several maximum energies
for ratio in (1.0001, 1.7, 12.0, Tmax / (2 * Ed)):
    tm = ratio * 2 * Ed
    assert abs(integrate_count(kp_count, C, tm) / formula(C, tm, Ed) - 1) < 1e-8
# Test: branch with Ed < Tmax < 2 Ed
tm = 1.5 * Ed
assert abs(integrate_count(kp_count, C, tm) / (C * (1 / Ed - 1 / tm)) - 1) < 1e-8

# Test: orbits in the bare Coulomb field (mesh interpolation error below 1e-3)
sigma_orbit = orbit_cross_section(Z1, M1, E, None)
assert abs(sigma_orbit / sigma - 1) < 1e-3

# Test: linear count from random cascades at one recoil energy
counts = cascade(np.full(100000, 7 * Ed))
cascade_mean = counts.mean()
cascade_err = counts.std() / np.sqrt(counts.size)
assert abs(cascade_mean - kp_count(7 * Ed)) < 5 * cascade_err

# Test: random impact parameters followed by random cascades, Tmax = 40 Ed
tm = 40 * Ed
_, d_mc, _, C_mc = collision(Z1, M1, E * tm / Tmax)
p2_edge = d_mc**2 / 4 * (tm / Ed - 1)
recoils = tm / (1 + 4 * p2_edge * rng.random(200000) / d_mc**2)
counts = np.pi * p2_edge * cascade(recoils)
mc_ratio = counts.mean() / formula(C_mc, tm, Ed)
mc_err = counts.std() / np.sqrt(counts.size) / formula(C_mc, tm, Ed)
assert abs(mc_ratio - 1) < 5 * mc_err

# Test: as E varies, C scales as 1/Tmax and the maximum sits at Tmax = 2 Ed
peak = minimize_scalar(lambda t: -integrate_count(kp_count, 1 / t, t) * Ed**2,
                       bounds=(1.05 * Ed, 10 * Ed), method="bounded",
                       options={"xatol": 1e-6}).x
assert abs(peak / (2 * Ed) - 1) < 1e-3

# Test: sharp electronic cutoff, rough rule of 1 keV per mass unit
Ec = 1e3 * M2
sigma_cut = C / (2 * Ed) * (2 + np.log(Ec / (2 * Ed)) - Ec / Tmax)
direct_cut = integrate_count(lambda t: kp_count(min(t, Ec)), C, Tmax, (Ec,))
assert abs(direct_cut / sigma_cut - 1) < 1e-8

# Primary recoils
sigma_primary = C * (1 / Ed - 1 / Tmax)
per_primary = sigma / sigma_primary
one_only = C / (2 * Ed) / sigma_primary

# Screening and its mesh convergence
a = screening_length(Z1)
sig_scr = orbit_cross_section(Z1, M1, E, a)
sig_scr_coarse = orbit_cross_section(Z1, M1, E, a, 800, 100)
mesh_shift = sig_scr_coarse / sig_scr - 1
assert abs(mesh_shift) < 1e-3
assert -0.05 < sig_scr / sigma - 1 < 0
E_low = 1e5
_, _, Tm_low, C_low = collision(Z1, M1, E_low)
scr_low = orbit_cross_section(Z1, M1, E_low, a) / formula(C_low, Tm_low, Ed) - 1
assert scr_low < sig_scr / sigma - 1
p_edge = np.sqrt(sigma_primary / np.pi)
gamma = 1 + E / (M1 * U_C2)
beta = np.sqrt(1 - gamma**-2)
sommerfeld = Z1 * Z2 * sc.alpha / beta
q = np.sqrt(2 * M2 * U_C2 * Ed) / HBAR_C
born = np.sum(ZBL_C * q**2 / (q**2 + (ZBL_B / a)**2))**2 - 1

# Nitrogen ion in the same lattice
E_n = 1e5
_, _, Tm_n, C_n = collision(7, 14.0, E_n)
sig_n = formula(C_n, Tm_n, Ed)
a_n = screening_length(7)
sig_n_scr = orbit_cross_section(7, 14.0, E_n, a_n)
n_shift = orbit_cross_section(7, 14.0, E_n, a_n, 800, 100) / sig_n_scr - 1
assert abs(n_shift) < 2e-3 and sig_n / sig_n_scr > 1.5


def damage_energy(t):
    """Lindhard partition in Robinson's fit for a recoil in its own lattice."""
    a_l = (9 * np.pi**2 / 128)**(1 / 3) * BOHR / (np.sqrt(2) * Z2**(1 / 3))
    eps = 0.5 * t * a_l / (Z2**2 * E2)
    g = 3.4008 * eps**(1 / 6) + 0.40244 * eps**0.75 + eps
    return t / (1 + 0.1337 * Z2**(1 / 6) * np.sqrt(Z2 / M2) * g)


sig_loss = integrate_count(lambda t: max(1, damage_energy(t) / (2 * Ed)),
                           C, Tmax, (3 * Ed, 1e3))
sig_nrt = integrate_count(lambda t: max(1, 0.8 * damage_energy(t) / (2 * Ed)),
                          C, Tmax, (3 * Ed, 1e3))
assert sig_nrt < sig_loss < sigma

# Other neglected effects
relativity = 2 * (gamma - 1) / beta**2 - 1            # relative change of C
mv2 = 2 * E * ME_C2 / (M1 * U_C2)                     # electron mass times v^2
I_mean = 10.0 * Z2                                    # rough mean excitation, eV
stopping = (4 * np.pi * density * 1e-21 * Z2 * Z1**2 * E2**2 / mv2
            * np.log(2 * mv2 / I_mean))               # eV/nm
layer = 1000.0
E_exit = E - stopping * layer
_, _, Tm_exit, C_exit = collision(Z1, M1, E_exit)
layer_shift = formula(C_exit, Tm_exit, Ed) / sigma - 1
nuclear_reach = 1.2e-6 * (M1**(1 / 3) + M2**(1 / 3))  # rough, nm
assert d > nuclear_reach
barrier, attempt, temperature = 0.45, 1e13, 300.0     # rough vacancy values
hop_time = np.exp(barrier * sc.e / (sc.k * temperature)) / attempt


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("ion charge number Z1", Z1)
show("ion mass M1", M1, "u")
show("ion energy E", E, "eV")
show("lattice charge number Z2", Z2)
show("lattice mass M2", M2, "u")
show("threshold Ed", Ed, "eV")
show("atomic density", density, "cm^-3")
show("fluence", fluence, "cm^-2")
show("Coulomb constant k", k, "eV nm", ".5g")
show("head-on distance d", d, "nm")
show("Tmax", Tmax, "eV", ".6g")
show("C", C * CM2, "eV cm2")
show("prefactor C/(2Ed)", C * CM2 / (2 * Ed), "cm2")
show("ln(Tmax/2Ed)", np.log(Tmax / (2 * Ed)), "", ".5g")
show("sigma_d", sigma * CM2, "cm2")
show("sigma_d converted", sigma * CM2 * 1e24, "barn")
show("primary cross-section S(Ed)", sigma_primary * CM2, "cm2")
show("displacements per primary", per_primary)
show("fraction of primaries with T < 2Ed", one_only)
show("displacements per ion and nm", density * sigma * CM2 * 1e-7, "nm^-1")
show("displacements per atom", fluence * sigma * CM2)
show("displacement density", fluence * density * sigma * CM2, "cm^-3")
show("bare orbit result / formula - 1", sigma_orbit / sigma - 1, "", ".1e")
print(f"cascade mean at T=7Ed: {cascade_mean:.4f} +- {cascade_err:.4f}")
print(f"random test at Tmax=40Ed / formula: {mc_ratio:.4f} +- {mc_err:.4f}")
show("formal maximum at Tmax/(2Ed)", peak / (2 * Ed), "", ".4f")
show("formal maximum at ion energy", peak * E / Tmax, "eV")
show("cutoff Ec", Ec, "eV")
show("sigma_d with cutoff", sigma_cut * CM2, "cm2")
show("screening length", a, "nm")
show("impact parameter at T=Ed", p_edge, "nm")
show("screening change, 1 MeV proton", 100 * (sig_scr / sigma - 1), "%", ".2f")
show("mesh shift of screened result", 100 * mesh_shift, "%", ".4f")
show("screening change, 100 keV proton", 100 * scr_low, "%", ".2f")
show("Sommerfeld parameter", sommerfeld, "", ".3g")
show("Born screening change at T=Ed", 100 * born, "%", ".3f")
show("N 100 keV, unscreened sigma_d", sig_n * CM2, "cm2")
show("N 100 keV, screened sigma_d", sig_n_scr * CM2, "cm2")
show("N 100 keV, unscreened/screened", sig_n / sig_n_scr, "", ".3g")
show("N mesh shift", 100 * n_shift, "%", ".4f")
show("damage energy fraction at Tmax", damage_energy(Tmax) / Tmax, "", ".3g")
show("sigma_d with electronic loss", sig_loss * CM2, "cm2")
show("sigma_d with loss and factor 0.8", sig_nrt * CM2, "cm2")
for ed in (10.0, 20.0):
    show(f"sigma_d for Ed={ed:.0f} eV", formula(C, Tmax, ed) * CM2, "cm2")
show("relativistic change of C", 100 * relativity, "%", ".2f")
show("rough mean excitation energy", I_mean, "eV")
show("electronic stopping estimate", stopping, "eV/nm", ".3g")
show("layer thickness", layer, "nm")
show("sigma_d change across layer", 100 * layer_shift, "%", ".2f")
show("rough nuclear contact distance", nuclear_reach, "nm", ".2g")
show("rough vacancy barrier", barrier, "eV")
show("rough attempt rate", attempt, "s^-1")
show("temperature", temperature, "K")
show("vacancy hop time", hop_time, "s", ".2g")
print("tests ok")
```

Output:

```
ion charge number Z1: 1
ion mass M1: 1 u
ion energy E: 1e+06 eV
lattice charge number Z2: 14
lattice mass M2: 28 u
threshold Ed: 15 eV
atomic density: 5e+22 cm^-3
fluence: 1e+15 cm^-2
Coulomb constant k: 20.16 eV nm
head-on distance d: 2.088e-05 nm
Tmax: 133175 eV
C: 4.56e-19 eV cm2
prefactor C/(2Ed): 1.52e-20 cm2
ln(Tmax/2Ed): 8.3982
sigma_d: 1.428e-19 cm2
sigma_d converted: 1.428e+05 barn
primary cross-section S(Ed): 3.04e-20 cm2
displacements per primary: 4.7
fraction of primaries with T < 2Ed: 0.5001
displacements per ion and nm: 0.0007142 nm^-1
displacements per atom: 0.0001428
displacement density: 7.142e+18 cm^-3
bare orbit result / formula - 1: 1.3e-05
cascade mean at T=7Ed: 3.5029 +- 0.0023
random test at Tmax=40Ed / formula: 0.9981 +- 0.0027
formal maximum at Tmax/(2Ed): 1.0000
formal maximum at ion energy: 225.3 eV
cutoff Ec: 2.8e+04 eV
sigma_d with cutoff: 1.311e-19 cm2
screening length: 0.01653 nm
impact parameter at T=Ed: 0.0009836 nm
screening change, 1 MeV proton: -0.74 %
mesh shift of screened result: 0.0042 %
screening change, 100 keV proton: -5.63 %
Sommerfeld parameter: 2.21
Born screening change at T=Ed: -0.086 %
N 100 keV, unscreened sigma_d: 9.378e-16 cm2
N 100 keV, screened sigma_d: 4.153e-16 cm2
N 100 keV, unscreened/screened: 2.26
N mesh shift: 0.0034 %
damage energy fraction at Tmax: 0.449
sigma_d with electronic loss: 1.086e-19 cm2
sigma_d with loss and factor 0.8: 9.065e-20 cm2
sigma_d for Ed=10 eV: 2.235e-19 cm2
sigma_d for Ed=20 eV: 1.039e-19 cm2
relativistic change of C: 0.16 %
rough mean excitation energy: 140 eV
electronic stopping estimate: 45.7 eV/nm
layer thickness: 1000 nm
sigma_d change across layer: 4.27 %
rough nuclear contact distance: 4.8e-06 nm
rough vacancy barrier: 0.45 eV
rough attempt rate: 1e+13 s^-1
temperature: 300 K
vacancy hop time: 3.6e-06 s
tests ok
```
